# Lennard-Jones curve crossing and the linear barrier-energy relation

**Result.** For dissociative adsorption $\mathrm{A_2}\to\mathrm{A(ads)}+\mathrm{A(ads)}$, let a molecular curve that rises towards the surface with slope magnitude $s_1$ cross an atomic curve that falls with slope magnitude $s_2$. A rigid vertical shift of the atomic curve changes the reaction energy $\Delta E$ and the adsorption barrier $E_a$ together:

$$dE_a=\alpha\,d(\Delta E),\qquad \alpha=\frac{s_1}{s_1+s_2}.$$

With constant slopes this integrates to a straight line, the Brønsted-Evans-Polanyi (BEP) relation.

## 1. Conventions and energy balance

- Energies are potential energies per $\mathrm{A_2}$ molecule, without zero-point energy.
- Zero of energy: $\mathrm{A_2}$ at rest, far from the clean surface.
- $D>0$: energy to split free $\mathrm{A_2}$ into two free atoms.
- $B\equiv D(\mathrm{M{-}A})>0$: energy to remove one adsorbed atom to infinity.
- The two adsorbed atoms do not interact with each other.

Go from gas to adsorbed atoms through free atoms. Splitting costs $D$; binding two atoms releases $2B$. Hence

$$\Delta E=D-2B .$$

Adsorption is exothermic if $2B>D$.

Let $E_{\text{top}}$ be the highest energy on the path. The adsorption barrier is $E_a=E_{\text{top}}-0$. The desorption barrier is counted from the adsorbed minimum, $E_{\text{des}}=E_{\text{top}}-\Delta E$. Therefore

$$E_{\text{des}}=E_a-\Delta E .$$

**Coordinate.** Let $z$ be the distance from the surface, and $z_1$ the distance at which the inner, repulsive part of the molecular curve passes through zero energy. Use $q=z_1-z$, which grows towards the surface.

**Curves near the crossing.** Both are taken as straight there:

$$V_M(q)=s_1q,\qquad V_A(q)=\Delta E+s_2(L-q),\qquad s_1,s_2>0 .$$

$L$ is the value of $q$ at which the straight atomic segment, extrapolated, would reach the energy $\Delta E$ of the adsorbed minimum. Varying $\Delta E$ at fixed $s_2$ and $L$ is the rigid vertical shift.

**Model system.** A hydrogen-like molecule on a metal contact film, with these assumed parameters:

| Quantity | Assumed value |
|---|---|
| $D$ | 4.5 eV |
| $B$ | 2.70 eV |
| $s_1$ | 3 eV/Å |
| $s_2$ | 2 eV/Å |
| $L$ | 0.5 Å |

The energy balance gives $\Delta E=$ −0.900 eV. All numbers below belong to this model.

## 2. Route A: geometry of the crossing

**Step 1: the top of the path.** The system follows the lower of the two curves and changes curve where they meet. The difference

$$V_M-V_A=(s_1+s_2)\,q-(\Delta E+s_2L)$$

increases with $q$, so the straight segments meet at one point,

$$q_c=\frac{\Delta E+s_2L}{s_1+s_2}.$$

For $q<q_c$ the lower curve is $V_M$, which rises. For $q>q_c$ it is $V_A$, which falls. The crossing is therefore the maximum of the lower curve.

**Step 2: its energy.** Insert $q_c$ in $V_M$:

$$E_c=s_1q_c=\frac{s_1}{s_1+s_2}\,\Delta E+\frac{s_1s_2L}{s_1+s_2}.$$

If $E_c>0$ and no other point of the path lies higher, $E_a=E_c$. This is the BEP line

$$E_a=\alpha\,\Delta E+\beta,\qquad \beta=\frac{s_1s_2L}{s_1+s_2}=\alpha s_2L .$$

**Step 3: the differential form.** Shift the atomic curve by $d(\Delta E)$. The crossing moves by $dq_c$, and the two curves must still agree:

$$s_1\,dq_c=d(\Delta E)-s_2\,dq_c
\;\Rightarrow\; dq_c=\frac{d(\Delta E)}{s_1+s_2}.$$

The crossing energy changes along the molecular curve, which has not moved:

$$dE_c=s_1\,dq_c=\frac{s_1}{s_1+s_2}\,d(\Delta E).$$

This step uses the slopes at the crossing and so holds for smooth curved potentials too, with $s_1$ and $s_2$ taken there.

**Which slope goes on top.** The numerator is the slope of the curve that stays fixed, the molecular one.

- $s_1\gg s_2$: $\alpha\to1$. The crossing climbs a steep molecular wall, and the barrier takes up nearly the whole shift.
- $s_1\ll s_2$: $\alpha\to0$. The crossing slides along a flat molecular curve, and the barrier hardly changes.
- Both slopes are positive, so $0<\alpha<1$.

**Desorption.** From $E_{\text{des}}=E_a-\Delta E$,

$$dE_{\text{des}}=-(1-\alpha)\,d(\Delta E)=-\frac{s_2}{s_1+s_2}\,d(\Delta E).$$

A more negative $\Delta E$ lowers the adsorption barrier by the fraction $\alpha$ of the shift and raises the desorption barrier by the fraction $1-\alpha$.

**Per bond.** At fixed $D$, $dB=-\tfrac12\,d(\Delta E)$, so $dE_a=-2\alpha\,dB$. The factor of two counts the two surface bonds.

**Loss of the barrier.** $E_c$ reaches zero at

$$\Delta E_0=-s_2L,\qquad B_0=\tfrac12(D+s_2L).$$

For $\Delta E<\Delta E_0$ the crossing lies below the gas level. If the molecular curve has no positive maximum further out, the top of the path is then the gas level itself. So $E_a=0$ and $E_{\text{des}}=-\Delta E$: the BEP line ends, and the desorption barrier follows $\Delta E$ with slope $-1$.

**Numbers.** The model has $\alpha=$ 0.600 and $\beta=$ 0.600 eV. The crossing sits at $q_c=$ 0.0200 Å, with $E_a=$ 0.0600 eV and $E_{\text{des}}=$ 0.960 eV. The adsorption barrier is less than a tenth of the desorption barrier: the model is nearly non-activated. The barrier vanishes at $\Delta E_0=$ −1.00 eV, or $B_0=$ 2.75 eV.

Now vary $B$ over further assumed values, with the other parameters kept and the segments assumed straight over all the crossings:

| $B$ (eV) | $\Delta E$ (eV) | $E_c$ (eV) | $E_a$ (eV) | $E_{\text{des}}$ (eV) |
|---|---|---|---|---|
| 2.55 | -0.60 | 0.24 | 0.24 | 0.84 |
| 2.60 | -0.70 | 0.18 | 0.18 | 0.88 |
| 2.70 | -0.90 | 0.06 | 0.06 | 0.96 |
| 2.80 | -1.10 | -0.06 | 0 | 1.10 |

From the second row to the third, $\Delta E$ falls by 0.20 eV. Of this, 0.12 eV appears as a lower adsorption barrier and 0.080 eV as a higher desorption barrier. The last row lies beyond the threshold.

## 3. Route B: state weights at the top of an avoided crossing

This route does not locate the crossing. It treats the molecular and atomic configurations as two orthonormal quantum states and asks how much of each is present at the barrier top.

**Step 1: the Hamiltonian.** In the basis (molecular, atomic),

$$H(q)=\begin{pmatrix}V_M(q)&-W\\-W&V_A(q)\end{pmatrix},\qquad W>0 .$$

$W$ is constant over the interval that contains the barrier top for every shift considered. It vanishes in the gas and at the adsorbed minimum, so the end points keep the energies $0$ and $\Delta E$.

The path follows the lower eigenvalue

$$E_-(q)=\frac{V_M+V_A}{2}-\sqrt{\frac{(V_M-V_A)^2}{4}+W^2}.$$

Its first term is linear in $q$, and the square root is strictly convex. So $E_-$ is strictly concave. Continued to large negative $q$ its slope tends to $s_1$, and to large positive $q$ it tends to $-s_2$. It therefore has one maximum, at $q_t$, which is taken to lie inside the interval.

**Step 2: derivative of an eigenvalue.** Let $c=(c_M,c_A)^T$ be the real normalised lower eigenvector, $c_M^2+c_A^2=1$. For any parameter $\lambda$ in $H$, differentiate $E_-=c^THc$:

$$\frac{\partial E_-}{\partial\lambda}
=c^T\frac{\partial H}{\partial\lambda}c+2E_-\,c^T\frac{\partial c}{\partial\lambda}
=c^T\frac{\partial H}{\partial\lambda}c .$$

The last term drops out because $c^Tc=1$ implies $c^T\partial c/\partial\lambda=0$. This is the Hellmann-Feynman theorem.

**Step 3: $\lambda=q$ fixes the weights.** The diagonal derivatives are $s_1$ and $-s_2$; the off-diagonal ones vanish. At the maximum

$$0=c_M^2s_1-c_A^2s_2 .$$

With normalisation,

$$c_A^2=\frac{s_1}{s_1+s_2},\qquad c_M^2=\frac{s_2}{s_1+s_2}.$$

The forces of the two configurations balance, and this sets their weights.

**Step 4: $\lambda=\Delta E$ gives the slope.** The shift enters $H$ through $V_A$, with $\partial V_A/\partial(\Delta E)=1$. So $\partial E_-/\partial(\Delta E)=c_A^2$ at fixed $q$. The top also moves, but there $\partial E_-/\partial q=0$:

$$\frac{dE_t}{d(\Delta E)}
=\frac{\partial E_-}{\partial q}\frac{dq_t}{d(\Delta E)}+\frac{\partial E_-}{\partial(\Delta E)}
=c_A^2=\frac{s_1}{s_1+s_2}=\alpha .$$

Thus **$\alpha$ is the weight of the atomic configuration at the barrier top**.

**Step 5: the full line.** The lower eigenvector has $c_Mc_A>0$, since this sign makes the coupling term in $c^THc$ negative. Insert the weights:

$$E_t=c_M^2V_M+c_A^2V_A-2Wc_Mc_A .$$

The terms in $q_t$ are $(s_2s_1-s_1s_2)\,q_t/(s_1+s_2)=0$. What remains is

$$E_t=\alpha\,\Delta E+\beta-\frac{2\sqrt{s_1s_2}\,W}{s_1+s_2}.$$

If $E_t>0$ and no other point of the path lies higher, $E_a=E_t$. The coupling lowers the intercept and leaves the slope unchanged. For $W\to0$ the line of Route A returns.

**Position of the top.** The two rows of $Hc=E_tc$ read $E_t=V_M-Wc_A/c_M$ and $E_t=V_A-Wc_M/c_A$. Subtract them:

$$V_M-V_A=W\left(\frac{c_A}{c_M}-\frac{c_M}{c_A}\right)=\frac{W(s_1-s_2)}{\sqrt{s_1s_2}} .$$

Hence

$$q_t=\frac{\Delta E+s_2L}{s_1+s_2}+\frac{W(s_1-s_2)}{(s_1+s_2)\sqrt{s_1s_2}} .$$

For unequal slopes the top is displaced from the crossing, towards the surface if $s_1>s_2$.

**Numbers.** Take an assumed coupling $W=$ 0.03 eV. The barrier drops by 0.0294 eV to $E_a=$ 0.0306 eV, and $E_{\text{des}}$ drops by the same amount to 0.931 eV. The top lies at $q_t=$ 0.0224 Å. The atomic weight there is 0.600, equal to the BEP slope.

The threshold moves too. Setting $E_t=0$ gives

$$\Delta E_0(W)=-s_2L+2\sqrt{s_2/s_1}\,W,$$

which is −0.951 eV here. With coupling, a less exothermic reaction already loses its barrier.

## 4. What each route assumes

### Shared by both

**Additive bond energies.** $\Delta E=D-2B$ needs non-interacting adsorbed atoms. If the pair has interaction energy $w$, positive for repulsion, then $\Delta E=D-2B+w$. The relation $E_{\text{des}}=E_a-\Delta E$ is unaffected, since it uses just the end points and the top.

**A fixed molecular curve.** Suppose the molecular curve near the crossing also shifts, by $d\mu$, while the gas level stays. In Route A the matching condition becomes $s_1dq_c+d\mu=d(\Delta E)-s_2dq_c$, and

$$dE_c=\frac{s_1\,d(\Delta E)+s_2\,d\mu}{s_1+s_2}.$$

A series of surfaces follows slope $\alpha$ if $d\mu=0$ throughout.

**A rigid atomic shift.** At fixed $z$, the atomic curve near the crossing must shift by the same energy $d(\Delta E)$ as at the adsorbed minimum. A change of $B$ at fixed $D$ cannot shift the whole atomic curve, because its far end stays at $D$. Rigidity is then a premise about the stretch from the minimum to the crossing.

As a contrast, let the atom-surface attraction scale instead: $V_A=D+2Bf(z)$, with fixed $f$ and $f=-1$ at the minimum. At fixed $z$, $dV_A=2f\,dB=-f\,d(\Delta E)$. At the crossing $-f=(D-E_c)/(2B)$. Route A then gives

$$\frac{dE_c}{d(\Delta E)}=\frac{s_1}{s_1+s_2}\,\frac{D-E_c}{2B}.$$

The second factor is below 1 when the crossing lies above the adsorbed minimum. With the model's slopes and energies at the crossing, the local slope would be 0.493 instead of 0.600.

**Straight segments, for a straight line.** Let $k_1=V_M''$ and $k_2=V_A''$ at the crossing. In Route A, $ds_1=k_1dq_c$ and $ds_2=-k_2dq_c$, so

$$\frac{d\alpha}{d(\Delta E)}=\frac{k_1s_2+k_2s_1}{(s_1+s_2)^3}.$$

With $k_1=k_2=0$ the slope is constant. With both curvatures positive, $\alpha$ grows as the reaction becomes less exothermic, and the BEP line is the tangent to a curve.

### Route A alone

- Each configuration's energy depends on one coordinate $q$. Bond length and adsorption site are not variables.
- The system changes curve where the energies are equal, and the barrier top is the crossing itself. This is the limit $W\to0$ of Route B.
- No quantum state is needed. The inputs are two energy functions and their slopes.

### Route B alone

- Two configurations span the electronic state near the top, and the path follows the lower eigenvalue.
- $W$ does not depend on $\Delta E$. Otherwise Step 4 gains the term $-2c_Mc_A\,\partial W/\partial(\Delta E)$.
- $W$ does not depend on $q$ near the top. Otherwise Step 3 becomes $0=c_M^2s_1-c_A^2s_2-2c_Mc_AW'$, and
$$c_A^2=\frac{s_1-2c_Mc_AW'}{s_1+s_2}.$$
The BEP slope is still the atomic weight, but the slopes $s_1$ and $s_2$ no longer fix it by themselves.
- One coordinate is not required. With several coordinates, constant $W$ and a saddle point that moves smoothly with the shift, Step 3 reads $c_M^2\nabla V_M+c_A^2\nabla V_A=0$. For non-zero gradients these are antiparallel at the saddle, and
$$\alpha=c_A^2=\frac{|\nabla V_M|}{|\nabla V_M|+|\nabla V_A|}.$$
Bond length can thus enter as a second coordinate.

The routes share the energy functions and the shift. Route A obtains $\alpha$ from the motion of an intersection, Route B from the composition of a state at a stationary point.